**Field-driven oxide growth by cations, anions or both**

The program examines an oxide film of thickness $X$ under a Mott potential $V$, with field $F=V/X$ pointing from metal to gas, hop barrier $W$, half jump length $b$ and ion charge number $z$. It asserts that barriers found from a tilted cosine landscape are lowered outward for cations and inward for anions, and that they agree with the formula including its leading curvature term. Growth curves calculated for cations at 280, 300 and 320 K are fitted by an anion law, and the fitted half jump, barrier and prefactor are asserted to match the predicted values. The output gives 1.68 nm after $10^5$ s at 300 K for cation, anion and mixed transport alike. A lattice simulation of individual ions asserts that the layers above and below an inert marker equal the net cation and anion crossings of the marker plane. It finds a share of 0.390 above the marker, where the entry rates predict 0.400, and a single new layer left at the end when the field is reversed. In the lattice the slow hop is placed where a new cell forms, so the simulation tests the atom balance and not the position of the entry barrier. The program also sizes barrier curvature, reverse hops, breakdown, electron tunnelling and trapped charge for the same film.

## Check in Python

```python
"""
Result under test: the Mott field F = V/X in an oxide film drives cations outward
AND anions inward. Both thicken the film, so a growth curve cannot tell at which
interface new oxide forms; the burial depth of an inert marker can.
Symbols: X film thickness (nm), V Mott potential (V), W hop barrier (eV),
half_jump = half the jump length (nm), z ion charge number, k_B T in eV.
The x axis points from metal to gas; the gas side is at potential -V.
Material parameters are round values in the rough regime of oxide on aluminium.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline

KB = const.k / const.e                      # eV/K
MOTT_V = 1.5                                # V
BARRIER = 1.5                               # eV
Z_CATION, Z_ANION = 3, -2
HALF_JUMP_CATION = 0.15                     # nm
SITES = 10.0                                # entry sites per nm^2
ATTEMPT = 1.0e13                            # attempts per second
DENSITY = 3.1                               # g/cm^3, rough, amorphous alumina
MASS_AL, MASS_O = 26.98, 16.00              # g/mol
X_START, T_ROOM = 1.0, 300.0                # nm, K
T_FIRST, T_LAST = 1.0e-3, 1.0e5             # s
CATION_SHARE = 0.4

formula_mass = 2 * MASS_AL + 3 * MASS_O
formula_volume = formula_mass / DENSITY / const.N_A * 1e21      # nm^3
charge_per_formula = 2 * Z_CATION
prefactor_cation = SITES * ATTEMPT * formula_volume / 2         # nm/s


# ---------- hop barriers found directly from the tilted energy landscape ----------
def landscape_barrier(z, half_jump, field, direction):
    jump = 2 * half_jump

    def energy(x):
        potential = -field * x
        return BARRIER / 2 * (1 - np.cos(2 * np.pi * x / jump)) + z * potential

    well = np.linspace(-jump / 4, jump / 4, 40001)
    ridge = direction * np.linspace(jump / 4, 3 * jump / 4, 40001)
    return energy(ridge).max() - energy(well).min()


def formula_barrier(z, half_jump, field, curvature=True):
    work = abs(z) * half_jump * field
    extra = 2 * work**2 / (math.pi**2 * BARRIER) if curvature else 0.0
    return BARRIER - work + extra


# ---------- growth curves ----------
log_times = np.linspace(math.log(T_FIRST), math.log(T_LAST), 600)
times = np.exp(log_times)


def grow_film(rate, temperature):
    solution = solve_ivp(
        lambda s, y: [math.exp(s) * rate(y[0], temperature)],
        (log_times[0], log_times[-1]), [X_START], method="LSODA",
        t_eval=log_times, rtol=1e-10, atol=1e-12)
    assert solution.success
    return solution.y[0]


def cation_rate(x, temperature):
    height = formula_barrier(Z_CATION, HALF_JUMP_CATION, MOTT_V / x, False)
    return prefactor_cation * math.exp(-height / (KB * temperature))


def curved_rate(x, temperature):
    height = formula_barrier(Z_CATION, HALF_JUMP_CATION, MOTT_V / x, True)
    return prefactor_cation * math.exp(-height / (KB * temperature))


# Fit an anion law to growth curves that were produced by cations alone.
rows, log_rates = [], []
for temperature in (280.0, 300.0, 320.0):
    thickness = grow_film(cation_rate, temperature)
    slope = CubicSpline(log_times, thickness)(log_times, 1) / times
    keep = np.where(times > 0.1)[0][:-5]
    for i in keep:
        kt = KB * temperature
        rows.append([1.0, -1 / kt, abs(Z_ANION) * MOTT_V / (thickness[i] * kt)])
        log_rates.append(math.log(slope[i]))
rows, log_rates = np.array(rows), np.array(log_rates)
fit = np.linalg.lstsq(rows, log_rates, rcond=None)[0]
fit_rms = float(np.sqrt(np.mean((rows @ fit - log_rates) ** 2)))
log_prefactor_anion, barrier_anion, half_jump_anion = fit
assert fit_rms < 1e-3
assert abs(half_jump_anion / (Z_CATION * HALF_JUMP_CATION / abs(Z_ANION)) - 1) < 2e-3
assert abs(barrier_anion - BARRIER) < 3e-3
assert abs(log_prefactor_anion - math.log(prefactor_cation)) < 0.1


def anion_rate(x, temperature):
    height = barrier_anion - abs(Z_ANION) * half_jump_anion * MOTT_V / x
    return math.exp(log_prefactor_anion - height / (KB * temperature))


def mixed_rate(x, temperature):
    return (CATION_SHARE * cation_rate(x, temperature)
            + (1 - CATION_SHARE) * anion_rate(x, temperature))


film_cation = grow_film(cation_rate, T_ROOM)
film_anion = grow_film(anion_rate, T_ROOM)
film_mixed = grow_film(mixed_rate, T_ROOM)
film_curved = grow_film(curved_rate, T_ROOM)
largest_gap = max(np.abs(film_anion - film_cation).max(),
                  np.abs(film_mixed - film_cation).max())
assert largest_gap < 1e-3
x_end = film_cation[-1]
elapsed = quad(lambda x: 1 / cation_rate(x, T_ROOM), X_START, x_end,
               epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(elapsed / (T_LAST - T_FIRST) - 1) < 1e-4

field_start, field_end = MOTT_V / X_START, MOTT_V / x_end       # V/nm
barriers = {}
for name, z, half_jump, helped in (("cation", Z_CATION, HALF_JUMP_CATION, +1),
                                   ("anion", Z_ANION, half_jump_anion, -1)):
    for direction in (+1, -1):
        barriers[name, direction] = landscape_barrier(z, half_jump, field_end, direction)
    assert barriers[name, helped] < BARRIER < barriers[name, -helped]
    assert abs(barriers[name, helped] - formula_barrier(z, half_jump, field_end)) < 1e-3


# ---------- lattice simulation of an MO film with ions of charge +2 and -2 ----------
# Metal cells hold cations only, gas cells anions only, film cells both.
# A slow hop is needed to put an ion into a cell outside the film.
rng = random.Random(7)
START_CELLS = 8


def grow_lattice(slow_cation, slow_anion, bias, layers, duration=math.inf):
    inner, outer = 40, 40 + START_CELLS
    inner_start, marker = inner, outer
    cation = [i < outer for i in range(100)]
    anion = [i >= inner for i in range(100)]
    crossed = {+2: 0, -2: 0}
    clock = 0.0
    while True:
        full = all(cation[inner:outer]) and all(anion[inner:outer])
        if outer - inner - START_CELLS >= layers and full:
            break
        moves, total = [], 0.0
        for i in range(inner - 1, outer):
            for charge, sites in ((+2, cation), (-2, anion)):
                if sites[i] != sites[i + 1]:
                    step = 1 if sites[i] else -1
                    base = 1.0
                    if charge > 0 and i >= outer - 2:
                        base = slow_cation
                    if charge < 0 and i <= inner:
                        base = slow_anion
                    rate = base * math.exp(charge * step * bias)
                    total += rate
                    moves.append((rate, charge, sites, i, step))
        clock += rng.expovariate(total)
        if clock > duration:
            break
        pick = rng.random() * total
        for rate, charge, sites, i, step in moves:
            pick -= rate
            if pick < 0:
                break
        sites[i], sites[i + 1] = sites[i + 1], sites[i]
        if i == marker - 1:
            crossed[charge] += step
        if cation[outer]:
            outer += 1
        elif not cation[outer - 1]:
            outer -= 1
        if anion[inner - 1]:
            inner -= 1
        elif not anion[inner]:
            inner += 1
        cation[inner - 1] = True            # the metal supplies cations
        anion[outer] = True                 # the gas supplies anions
    return outer - marker, inner_start - inner, crossed, clock


BIAS, LAYERS, RUNS = 1.5, 12, 200
SLOW_CATION, SLOW_ANION = 0.4e-3, 0.6e-3
above = below = 0
total_clock = 0.0
for _ in range(RUNS):
    up, down, crossed, clock = grow_lattice(SLOW_CATION, SLOW_ANION, BIAS, LAYERS)
    assert up == crossed[+2] and down == -crossed[-2]
    above, below, total_clock = above + up, below + down, total_clock + clock
lattice_share = above / (above + below)
lattice_speed = (above + below) / total_clock
expected_speed = (SLOW_CATION + SLOW_ANION) * math.exp(2 * BIAS)
assert abs(lattice_share - SLOW_CATION / (SLOW_CATION + SLOW_ANION)) < 0.04
assert abs(lattice_speed / expected_speed - 1) < 0.10           # counting noise, transit
only_cation = grow_lattice(1e-3, 0.0, BIAS, LAYERS)
only_anion = grow_lattice(0.0, 1e-3, BIAS, LAYERS)
assert only_cation[0] >= LAYERS and only_cation[1] == 0
assert only_anion[1] >= LAYERS and only_anion[0] == 0
reversed_layers = 0
for _ in range(RUNS):
    up, down, _crossed, _clock = grow_lattice(
        SLOW_CATION, SLOW_ANION, -BIAS, LAYERS, total_clock / RUNS)
    reversed_layers += up + down
assert reversed_layers < 0.02 * (above + below)

# ---------- charge needed for 100 nm of anodic oxide, counted by either ion ----------
ANODIC = 100.0                                                  # nm
faraday = const.e * const.N_A
film_mass = DENSITY * ANODIC * 1e-7                             # g/cm^2
charge_by_al = 3 * faraday * film_mass * (2 * MASS_AL / formula_mass) / MASS_AL
charge_by_o = 2 * faraday * film_mass * (3 * MASS_O / formula_mass) / MASS_O
charge_formula = charge_per_formula * const.e * ANODIC / formula_volume * 1e14
assert abs(charge_by_al / charge_formula - 1) < 1e-9
assert abs(charge_by_o / charge_formula - 1) < 1e-9

# ---------- size of neglected effects ----------
kt_room = KB * T_ROOM
work_end = Z_CATION * HALF_JUMP_CATION * field_end
curvature_end = barriers["cation", 1] - (BARRIER - work_end)
reverse_ratio = math.exp(-2 * work_end / kt_room)
BREAKDOWN = 10.0                                                # MV/cm, rough
TUNNEL_BARRIER = 2.0                                            # eV, rough mean height
PERMITTIVITY = 9.0                                              # relative, rough
kappa = math.sqrt(2 * const.m_e * TUNNEL_BARRIER * const.e) / const.hbar * 1e-9


def ion_current(x):                                             # A/cm^2
    return charge_per_formula * const.e * cation_rate(x, T_ROOM) / formula_volume * 1e14


def electron_current(x):                                        # A/cm^2
    return const.e * SITES * ATTEMPT * math.exp(-2 * kappa * x) * 1e14


assert electron_current(X_START) > 100 * ion_current(X_START)
assert electron_current(x_end) > 100 * ion_current(x_end)
surface_electrons = const.epsilon_0 * PERMITTIVITY * field_end * 1e9 / const.e * 1e-18

gain = x_end - X_START
print(f"Mott potential {MOTT_V:.2f} V, barrier {BARRIER:.2f} eV, T {T_ROOM:.0f} K")
print(f"k_B T: {kt_room:.5f} eV")
print(f"cation half jump: {HALF_JUMP_CATION:.3f} nm")
print(f"entry sites {SITES:.0f} per nm^2, attempt rate {ATTEMPT:.1e} 1/s")
print(f"oxide density (rough): {DENSITY:.2f} g/cm^3")
print(f"volume per Al2O3 unit: {formula_volume:.5f} nm^3")
print(f"growth prefactor A: {prefactor_cation:.3e} nm/s")
print(f"start thickness {X_START:.2f} nm, growth time {T_LAST:.1e} s")
print(f"field at start: {field_start * 10:.2f} MV/cm")
print(f"field at end: {field_end * 10:.2f} MV/cm")
print("Hop barriers at the end field, from the landscape:")
print(f"  cation outward {barriers['cation', 1]:.4f} eV, inward {barriers['cation', -1]:.4f} eV")
print(f"  anion outward {barriers['anion', 1]:.4f} eV, inward {barriers['anion', -1]:.4f} eV")
print("Anion law fitted to cation growth at 280, 300, 320 K:")
print(f"  half jump {half_jump_anion:.4f} nm, barrier {barrier_anion:.4f} eV")
print(f"  prefactor {math.exp(log_prefactor_anion):.3e} nm/s")
print(f"  rms misfit of ln(rate): {fit_rms:.1e}")
for moment in (1.0, 1.0e3, 1.0e5):
    values = [np.interp(math.log(moment), log_times, f)
              for f in (film_cation, film_anion, film_mixed)]
    print(f"X at {moment:.0e} s: cation {values[0]:.4f}, anion {values[1]:.4f}, "
          f"mixed {values[2]:.4f} nm")
print(f"largest gap between the three curves: {largest_gap:.1e} nm")
print(f"thickness gained: {gain:.4f} nm")
print(f"growth rate at end: {cation_rate(x_end, T_ROOM):.3e} nm/s")
print(f"oxide above marker: cation {gain:.3f}, mixed {CATION_SHARE * gain:.3f}, "
      f"anion {0 * gain:.3f} nm")
print(f"Lattice runs: {RUNS}, new layers above marker {above}, below {below}")
print(f"  share above marker {lattice_share:.3f}, "
      f"from hop rates {SLOW_CATION / (SLOW_CATION + SLOW_ANION):.3f}")
print(f"  growth speed / sum of entry rates: {lattice_speed / expected_speed:.3f}")
print(f"  layers with field reversed, same time: {reversed_layers}")
print(f"Anodic oxide {ANODIC:.0f} nm: charge {charge_formula * 1e3:.1f} mC/cm^2")
print(f"  voltage across it at the end field: {field_end * ANODIC:.1f} V")
print(f"  oxide above marker at cation share {CATION_SHARE:.1f}: {CATION_SHARE * ANODIC:.1f} nm")
print("Neglected effects:")
print(f"  barrier curvature at end: {curvature_end:.4f} eV, "
      f"rate divided by {math.exp(curvature_end / kt_room):.2f}")
print(f"  final thickness with curvature: {film_curved[-1]:.4f} nm")
print(f"  reverse/forward hop ratio at end: {reverse_ratio:.1e}")
print(f"  field / rough breakdown {BREAKDOWN:.0f} MV/cm: start {field_start * 10 / BREAKDOWN:.2f}, "
      f"end {field_end * 10 / BREAKDOWN:.2f}")
print(f"  tunnel barrier (rough) {TUNNEL_BARRIER:.1f} eV, decay constant {kappa:.2f} 1/nm")
print(f"  ionic current: start {ion_current(X_START):.1e}, end {ion_current(x_end):.1e} A/cm^2")
print(f"  tunnel current: start {electron_current(X_START):.1e}, "
      f"end {electron_current(x_end):.1e} A/cm^2")
print(f"  surface electrons at end (rel. permittivity {PERMITTIVITY:.0f}): "
      f"{surface_electrons:.3f} per nm^2")
print(f"  trapped Al3+ for a 10% field step: {0.1 * surface_electrons / 3:.4f} per nm^2")
print("all assertions hold")
```

Output:

```
Mott potential 1.50 V, barrier 1.50 eV, T 300 K
k_B T: 0.02585 eV
cation half jump: 0.150 nm
entry sites 10 per nm^2, attempt rate 1.0e+13 1/s
oxide density (rough): 3.10 g/cm^3
volume per Al2O3 unit: 0.05462 nm^3
growth prefactor A: 2.731e+12 nm/s
start thickness 1.00 nm, growth time 1.0e+05 s
field at start: 15.00 MV/cm
field at end: 8.92 MV/cm
Hop barriers at the end field, from the landscape:
  cation outward 1.1202 eV, inward 1.9235 eV
  anion outward 1.9235 eV, inward 1.1202 eV
Anion law fitted to cation growth at 280, 300, 320 K:
  half jump 0.2250 nm, barrier 1.5000 eV
  prefactor 2.731e+12 nm/s
  rms misfit of ln(rate): 1.5e-07
X at 1e+00 s: cation 1.0264, anion 1.0264, mixed 1.0264 nm
X at 1e+03 s: cation 1.3262, anion 1.3262, mixed 1.3262 nm
X at 1e+05 s: cation 1.6807, anion 1.6807, mixed 1.6807 nm
largest gap between the three curves: 8.4e-10 nm
thickness gained: 0.6807 nm
growth rate at end: 9.642e-07 nm/s
oxide above marker: cation 0.681, mixed 0.272, anion 0.000 nm
Lattice runs: 200, new layers above marker 939, below 1467
  share above marker 0.390, from hop rates 0.400
  growth speed / sum of entry rates: 1.018
  layers with field reversed, same time: 1
Anodic oxide 100 nm: charge 176.0 mC/cm^2
  voltage across it at the end field: 89.2 V
  oxide above marker at cation share 0.4: 40.0 nm
Neglected effects:
  barrier curvature at end: 0.0218 eV, rate divided by 2.33
  final thickness with curvature: 1.5836 nm
  reverse/forward hop ratio at end: 3.2e-14
  field / rough breakdown 10 MV/cm: start 1.50, end 0.89
  tunnel barrier (rough) 2.0 eV, decay constant 7.25 1/nm
  ionic current: start 6.6e-05, end 1.7e-09 A/cm^2
  tunnel current: start 8.2e+02, end 4.2e-02 A/cm^2
  surface electrons at end (rel. permittivity 9): 0.444 per nm^2
  trapped Al3+ for a 10% field step: 0.0148 per nm^2
all assertions hold
```
